# Axial displacement between diffuse wall events in a circular tube: verification in Python

```python
# Result under test: in a long circular tube whose wall reflects diffusely
# (cosine law) with probability f and specularly otherwise, the axial
# displacement X between diffuse events obeys
#     <X^2>_f = (2-f)/f^2 * <X^2>_1,   <X^2>_1 = 2 d^2/3.
# d: tube diameter (length unit of all ray tracing); alpha: angle between
# velocity and axis; phi: cross-sectional angle from the inward normal;
# N: number of straight segments between two diffuse events.
# Sampling alpha uniformly with weight 2 sin(alpha)^2 reproduces the cosine
# law and keeps the variance of the weighted X^2 finite.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20817)
SAMPLES = 400_000
RADIUS = 0.5


def hit_circle(position, direction):
    """Fly to the circular wall and reflect specularly."""
    a = np.sum(direction[:, :2]**2, axis=1)
    b = np.sum(position * direction[:, :2], axis=1)
    c = np.sum(position**2, axis=1) - RADIUS**2
    step = (-b + np.sqrt(np.maximum(b*b - a*c, 0.0))) / a
    wall = position + step[:, None] * direction[:, :2]
    normal = wall / np.linalg.norm(wall, axis=1)[:, None]
    cosine = np.sum(direction[:, :2] * normal, axis=1)
    reflected = direction.copy()
    reflected[:, :2] -= 2 * cosine[:, None] * normal
    return step, RADIUS * normal, reflected, cosine


def hit_square(position, direction):
    """Fly to the wall of a square duct of unit side and reflect."""
    target = 0.5 * np.sign(direction[:, :2])
    times = (target - position) / direction[:, :2]
    side = np.argmin(times, axis=1)
    rows = np.arange(len(side))
    step = times[rows, side]
    wall = position + step[:, None] * direction[:, :2]
    wall[rows, side] = target[rows, side]
    reflected = direction.copy()
    cosine = np.abs(direction[rows, side])
    reflected[rows, side] *= -1
    return step, wall, reflected, cosine


def trace(position, direction, diffuse_probability, hit=hit_circle):
    """Axial displacement and path length up to the next diffuse event."""
    position, direction = position.copy(), direction.copy()
    axial = np.zeros(len(position))
    path = np.zeros(len(position))
    active = np.arange(len(position))
    while active.size:
        u = direction[active]
        step, wall, reflected, cosine = hit(position[active], u)
        axial[active] += step * u[:, 2]
        path[active] += step
        position[active], direction[active] = wall, reflected
        ends = rng.random(active.size) < diffuse_probability(cosine)
        active = active[~ends]
    return axial, path


def uniform_alpha(n):
    return np.pi * (np.arange(n) + rng.random(n)) / n


def unit_vectors(alpha, phi):
    return np.column_stack((np.sin(alpha)*np.cos(phi),
                            np.sin(alpha)*np.sin(phi), np.cos(alpha)))


def emit(n, square=False):
    """Cosine-law emission from the wall at x = -1/2, with weights."""
    alpha = uniform_alpha(n)
    phi = np.arcsin(rng.uniform(-1, 1, n))
    position = np.zeros((n, 2))
    position[:, 0] = -0.5
    if square:
        position[:, 1] = rng.uniform(-0.5, 0.5, n)
    return position, unit_vectors(alpha, phi), 2*np.sin(alpha)**2


def enhancement(f):
    return (2 - f) / f**2


# Conservation laws of repeated specular reflection in a circle
position, direction, _ = emit(2000)
first_step, position, reflected, first_cosine = hit_circle(position, direction)
for _ in range(12):
    axial_before = reflected[:, 2].copy()
    step, position, reflected, cosine = hit_circle(position, reflected)
    assert np.allclose(step, first_step, rtol=1e-6)
    assert np.allclose(cosine, first_cosine, rtol=1e-6, atol=1e-10)
    assert np.allclose(reflected[:, 2], axial_before)

# Moments of the segment number from explicit sums
counts = np.arange(1, 2001, dtype=float)
for f in (0.1, 0.37, 0.8):
    probability = f * (1 - f)**(counts - 1)
    assert np.isclose(np.sum(probability * counts), 1/f)
    assert np.isclose(np.sum(probability * counts**2), enhancement(f))
    assert np.isclose(np.sum(probability * counts**3), (6-6*f+f*f)/f**3)

# Main law and mean path from three-dimensional ray tracing
print("Ray tracing, lengths in tube diameters d")
traced = {}
for f in (1.0, 0.8, 0.5, 0.2):
    position, direction, weight = emit(SAMPLES)
    axial, path = trace(position, direction, lambda c, f=f: f)
    square_mean = np.mean(weight * axial**2)
    path_mean = np.mean(weight * path)
    traced[f] = (axial, path, weight, square_mean)
    assert abs(square_mean / (2/3*enhancement(f)) - 1) < 0.02
    assert abs(path_mean * f - 1) < 0.02
    print(f"f={f:.1f}: <X^2>/d^2 traced {square_mean:.3f}, "
          f"formula {2/3*enhancement(f):.3f}; mean path/d {path_mean:.3f}")
ratio_circle = traced[0.5][3] / traced[1.0][3]
print(f"f=0.5 ratio to fully diffuse, circle, traced: {ratio_circle:.3f}")

# A square duct does not preserve the chord length
square_values = []
for f in (1.0, 0.5):
    position, direction, weight = emit(SAMPLES, square=True)
    axial, _ = trace(position, direction, lambda c, f=f: f, hit_square)
    square_values.append(np.mean(weight * axial**2))
ratio_square = square_values[1] / square_values[0]
assert ratio_square < 0.95 * enhancement(0.5)
print(f"f=0.5 ratio to fully diffuse, square duct, traced: {ratio_square:.3f}")

# Diffusion coefficient from equilibrium in the volume: D = <v_z X_res>
# Speeds are in units of sqrt(temperature/mass).
for f in (1.0, 0.8, 0.5):
    alpha = uniform_alpha(SAMPLES)
    phi = rng.uniform(0, 2*np.pi, SAMPLES)
    radial = RADIUS * np.sqrt(rng.random(SAMPLES))
    position = np.column_stack((radial, np.zeros(SAMPLES)))
    axial, _ = trace(position, unit_vectors(alpha, phi), lambda c, f=f: f)
    speed = np.linalg.norm(rng.normal(size=(SAMPLES, 3)), axis=1)
    weight = np.pi/2 * np.sin(alpha)
    diffusion = np.mean(weight * speed * np.cos(alpha) * axial)
    diffusion /= np.sqrt(8/np.pi)
    assert abs(diffusion / ((2-f)/(3*f)) - 1) < 0.02
    print(f"f={f:.1f}: D/(mean speed*d) traced {diffusion:.4f}, "
          f"formula {(2-f)/(3*f):.4f}")

# Inverse-cube tail: tolerance covers about 2.5 percent sampling error and
# about 1 percent from the finite distance
f = 0.8
axial, path, weight, square_mean = traced[f]
distance = 30.0
tail_traced = np.mean(weight * (np.abs(axial) > distance))
tail_formula = (6-6*f+f*f)/f**3 / (4*distance**3)
assert abs(tail_traced/tail_formula - 1) < 0.12
print(f"f=0.8: P(|X|>30d) traced {tail_traced:.2e}, "
      f"asymptotic formula {tail_formula:.2e}")

# Worked example: rough process values, f chosen for illustration
diameter, depth = 100e-9, 6000e-9
temperature, pressure = 500.0, 1.0 * const.torr
mass_number = 26.982 + 3*12.011 + 9*1.008
mass = mass_number * const.atomic_mass
collision_diameter, sticking = 0.5e-9, 1e-3
thermal = const.k * temperature
mean_speed = np.sqrt(8*thermal/(np.pi*mass))
square_diffuse = 2/3 * diameter**2
square_mixed = enhancement(f) * square_diffuse
diffusion_diffuse = mean_speed * diameter / 3
diffusion_mixed = (2-f)/f * diffusion_diffuse
print("Example: trimethylaluminium monomer in a deep hole")
print(f"diameter {diameter*1e9:.0f} nm, depth {depth*1e9:.0f} nm, f {f:.1f}")
print(f"temperature {temperature:.0f} K, total pressure "
      f"{pressure/const.torr:.1f} Torr")
print(f"molecular mass {mass_number:.2f} u")
print(f"thermal energy {thermal/const.e:.4f} eV")
print(f"mean speed {mean_speed:.1f} m/s")
print(f"enhancement (2-f)/f^2: {enhancement(f):.4f}")
print(f"mean segments per flight 1/f: {1/f:.3f}")
print(f"<X^2> fully diffuse {square_diffuse*1e18:.1f} nm^2")
print(f"<X^2> at f=0.8 {square_mixed*1e18:.1f} nm^2")
print(f"rms X fully diffuse {np.sqrt(square_diffuse)*1e9:.2f} nm")
print(f"rms X at f=0.8 {np.sqrt(square_mixed)*1e9:.2f} nm "
      f"= {np.sqrt(square_mixed)*1e10:.1f} angstrom")
print(f"D fully diffuse {diffusion_diffuse*1e4:.4f} cm^2/s")
print(f"D at f=0.8 {diffusion_mixed*1e4:.4f} cm^2/s")

# Neglected effects by quadrature over directions and segment number
alpha = (np.arange(4000) + 0.5) * np.pi / 8000
nodes, node_weights = np.polynomial.legendre.leggauss(32)
phi = (nodes + 1) * np.pi / 4
phi_weights = node_weights * np.pi / 4 * np.cos(phi)
A, P = np.meshgrid(alpha, phi, indexing="ij")
measure = 2*np.sin(A)**2 * phi_weights[None, :] / len(alpha)
segment_axial = np.cos(P) / np.tan(A)
segment_path = np.cos(P) / np.sin(A)
depth_ratio = depth / diameter
free_path = thermal/(np.sqrt(2)*np.pi*collision_diameter**2*pressure)
free_ratio = free_path / diameter
total = end_part = gas_part = 0.0
for n in range(1, 41):
    share = f*(1-f)**(n-1) * measure * (n*segment_axial)**2
    total += np.sum(share)
    end_part += np.sum(share*np.minimum(n*segment_axial/depth_ratio, 1))
    gas_part += np.sum(share*(-np.expm1(-n*segment_path/free_ratio)))
assert abs(total / (2/3*enhancement(f)) - 1) < 1e-3
end_share, gas_share = end_part/total, gas_part/total
end_traced = np.mean(weight*axial**2
                     * np.minimum(np.abs(axial)/depth_ratio, 1))/square_mean
gas_traced = np.mean(weight*axial**2
                     * -np.expm1(-path/free_ratio))/square_mean
assert abs(end_traced/end_share - 1) < 0.06
assert abs(gas_traced/gas_share - 1) < 0.10
print("Neglected effects for the example")
print(f"share of <X^2> in flights crossing an end: {100*end_share:.2f} %")
print(f"collision diameter, rough: {collision_diameter*1e9:.1f} nm")
print(f"gas mean free path {free_path*1e9:.0f} nm")
print(f"share of <X^2> in flights cut by gas: {100*gas_share:.2f} %")


# Angle-dependent diffuse probability with the same average over a cosine-law
# flux. Diffuse emission is assumed to keep the cosine law, which does not
# preserve an equilibrium gas when f depends on angle. Weighting the emission
# by f(cosine) as well does preserve it, and <X^2> then rises by about 22 percent.
def angular_probability(cosine):
    return 0.6 + 0.3*cosine


f_angle = angular_probability(np.sin(A)*np.cos(P))
f_average = np.sum(measure * f_angle)
assert abs(f_average - f) < 1e-3
square_angle = np.sum(measure * segment_axial**2 * enhancement(f_angle))
position, direction, angle_weight = emit(SAMPLES)
angle_axial, _ = trace(position, direction, angular_probability)
square_angle_traced = np.mean(angle_weight * angle_axial**2)
assert abs(square_angle_traced/square_angle - 1) < 0.02
print(f"angular f: grazing {angular_probability(0.0):.1f}, "
      f"normal {angular_probability(1.0):.1f}, mean {f_average:.3f}")
print(f"change of <X^2> from angular f, cosine-law emission assumed: {100*(square_angle/total-1):.1f} %")

encounters = depth**2/(2*diffusion_mixed) * mean_speed/diameter
wavelength = const.h / np.sqrt(2*np.pi*mass*thermal)
print(f"wall encounters in time depth^2/(2D): {encounters:.0f}")
print(f"sticking probability, rough: {sticking:.3f} per encounter")
print(f"encounters times sticking probability: {encounters*sticking:.2f}")
print(f"thermal wavelength {wavelength*1e9:.4f} nm")
print("done: every assertion held")
```

Running it gives:

```
Ray tracing, lengths in tube diameters d
f=1.0: <X^2>/d^2 traced 0.667, formula 0.667; mean path/d 1.000
f=0.8: <X^2>/d^2 traced 1.251, formula 1.250; mean path/d 1.249
f=0.5: <X^2>/d^2 traced 3.982, formula 4.000; mean path/d 2.000
f=0.2: <X^2>/d^2 traced 30.064, formula 30.000; mean path/d 5.012
f=0.5 ratio to fully diffuse, circle, traced: 5.968
f=0.5 ratio to fully diffuse, square duct, traced: 5.178
f=1.0: D/(mean speed*d) traced 0.3341, formula 0.3333
f=0.8: D/(mean speed*d) traced 0.4991, formula 0.5000
f=0.5: D/(mean speed*d) traced 1.0027, formula 1.0000
f=0.8: P(|X|>30d) traced 3.20e-05, asymptotic formula 3.33e-05
Example: trimethylaluminium monomer in a deep hole
diameter 100 nm, depth 6000 nm, f 0.8
temperature 500 K, total pressure 1.0 Torr
molecular mass 72.09 u
thermal energy 0.0431 eV
mean speed 383.2 m/s
enhancement (2-f)/f^2: 1.8750
mean segments per flight 1/f: 1.250
<X^2> fully diffuse 6666.7 nm^2
<X^2> at f=0.8 12500.0 nm^2
rms X fully diffuse 81.65 nm
rms X at f=0.8 111.80 nm = 1118.0 angstrom
D fully diffuse 0.1277 cm^2/s
D at f=0.8 0.1916 cm^2/s
Neglected effects for the example
share of <X^2> in flights crossing an end: 14.10 %
collision diameter, rough: 0.5 nm
gas mean free path 46617 nm
share of <X^2> in flights cut by gas: 2.59 %
angular f: grazing 0.6, normal 0.9, mean 0.800
change of <X^2> from angular f, cosine-law emission assumed: 41.0 %
wall encounters in time depth^2/(2D): 3600
sticking probability, rough: 0.001 per encounter
encounters times sticking probability: 3.60
thermal wavelength 0.0092 nm
done: every assertion held
```
